\section*{Orbital and spin magnetism of carriers in a parabolic band}

\section*{Problem}

Carriers of density $n$ occupy an isotropic parabolic band of effective mass $m^*$. Their spin energy in a magnetic field $B$ is $\pm g\mu_B B/2$, where $\mu_B=e\hbar/2m$ contains the free-electron mass $m$.

\begin{enumerate}
\item[(a)] Find the weak-field orbital (Landau) susceptibility $\chi_L$ and spin (Pauli) susceptibility $\chi_P$ at any temperature $T>0$, and their ratio for $g=2$.
\item[(b)] Below which mass are the carriers diamagnetic on balance?
\item[(c)] Evaluate both susceptibilities for heavily doped n-type GaN with $n=10^{19}\ \mathrm{cm^{-3}}$, $m^*=0.20\,m$ and $g=2$, at $300$ K and $1$ T. Does the sign survive the effects that the model leaves out?
\end{enumerate}

\section*{Assumptions and conventions}

The carriers are independent electrons of charge $-e$ in a single band, with energies measured from the band edge. Interband terms and the magnetism of the host crystal are left out. Let $\Omega(\mu,B)$ be the grand potential per volume. Then
\begin{equation}
n=-\frac{\partial\Omega}{\partial\mu},\qquad M=-\frac{\partial\Omega}{\partial B},\qquad \chi=\frac{\mu_0M}{B},\qquad D\equiv\frac{\partial n}{\partial\mu}\bigg|_{B=0}.
\end{equation}
The susceptibility is the dimensionless SI one; using $B/\mu_0$ for the magnetizing field is justified because $|\chi|\ll1$. The density $n$ and the response $D$ count both spins.

\section*{Solution of (a): the orbital part}

\subsection*{Levels and their degeneracy}

Take $\mathbf B$ along $z$ and $\mathbf A=(0,Bx,0)$. The motion across the field has the Hamiltonian
\begin{equation}
H_\perp=\frac{p_x^2+(p_y+eBx)^2}{2m^*}.
\end{equation}
Since $p_y$ is conserved, set it equal to $\hbar k_y$. What remains is a harmonic oscillator centred at $x_0=-\hbar k_y/eB$ with frequency $\omega_c=eB/m^*$. Adding the free motion along $z$ gives
\begin{equation}
E=\hbar\omega_c\left(\nu+\tfrac12\right)+\frac{\hbar^2k_z^2}{2m^*},\qquad \nu=0,1,2,\dots
\end{equation}
In a sample of sides $L_x,L_y$, the values of $k_y$ are spaced by $2\pi/L_y$, so the centres are spaced by $h/(eBL_y)$. The number that fit into $L_x$ is $L_xL_y\,eB/h$. Each level therefore holds, per area and spin,
\begin{equation}
\frac{eB}{h}=\frac{m^*\omega_c}{2\pi\hbar}=\hbar\omega_c\,\frac{m^*}{2\pi\hbar^2}
\label{deg}
\end{equation}
states. The last factor is the zero-field density of states of two-dimensional motion. Each level thus gathers the states that filled an energy interval $\hbar\omega_c$ centred on it.

\subsection*{The grand potential as a midpoint sum}

A fermion state of energy $E$ contributes $-k_BT\ln[1+e^{(\mu-E)/k_BT}]$ to the grand potential. With two spins, and no spin energy for the moment,
\begin{align}
\Omega&=\hbar\omega_c\sum_{\nu}F\!\left(\mu-\hbar\omega_c(\nu+\tfrac12)\right),\label{sum}\\
F(u)&=-\frac{m^*k_BT}{\pi\hbar^2}\int_{-\infty}^{\infty}\frac{dk_z}{2\pi}\,
\ln\!\left[1+e^{(u-\hbar^2k_z^2/2m^*)/k_BT}\right].
\end{align}
At zero field the transverse energy $x$ is continuous, with the density of states in \eqref{deg}, so
\begin{equation}
\Omega_0(\mu)=\int_0^\infty F(\mu-x)\,dx=\int_{-\infty}^{\mu}F(u)\,du .
\end{equation}
Differentiation with respect to $\mu$ identifies $F$ without evaluating its integral:
\begin{equation}
F(\mu)=\frac{d\Omega_0}{d\mu}=-n(\mu),\qquad F'(\mu)=-D(\mu).
\label{Fn}
\end{equation}

The difference between sum and integral is needed next. Write $f(x)=F(\mu-x)$ and $w=\hbar\omega_c$. Expanding $f$ about the centre $x_\nu=w(\nu+\frac12)$ of one interval, the odd terms integrate to zero and
\begin{equation}
\int_{x_\nu-w/2}^{x_\nu+w/2}f\,dx=w f(x_\nu)+\frac{w^3}{24}f''(x_\nu)+O(w^5).
\end{equation}
Summing over $\nu$, and replacing $w\sum f''(x_\nu)$ by its integral $\int_0^\infty f''dx=-f'(0)$ at this order, gives
\begin{equation}
w\sum_\nu f(x_\nu)=\int_0^\infty f\,dx+\frac{w^2}{24}f'(0)+O(w^4).
\label{mid}
\end{equation}
From \eqref{Fn}, $f'(0)=-F'(\mu)=D$. Hence
\begin{equation}
\Omega=\Omega_0+\frac{(\hbar\omega_c)^2}{24}D+O(B^4).
\label{OmL}
\end{equation}

The positive sign has a simple origin. Gathering states at the centre of their interval leaves their mean energy unchanged, so the effect comes from the curvature of $f(x)=-n(\mu-x)$. In a parabolic band $D$ grows with $\mu$, so $n$ is convex and $f$ is concave. The central value of a concave function lies above its average. The field therefore raises $\Omega$, and the response is diamagnetic.

Now $\hbar\omega_c=e\hbar B/m^*=2\mu_BB\,(m/m^*)$. The extra term in \eqref{OmL} is $\mu_B^2B^2(m/m^*)^2D/6$, and $M=-\partial\Omega/\partial B$ yields
\begin{equation}
\chi_L=-\frac{\mu_0\mu_B^2}{3}\left(\frac{m}{m^*}\right)^2D .
\label{chiL}
\end{equation}

\section*{Solution of (a): the spin part and the ratio}

With $\Delta=g\mu_BB/2$, the two spin species behave like spinless gases with chemical potentials $\mu\pm\Delta$. Each contributes half of $\Omega_0$ at its own argument:
\begin{equation}
\Omega=\tfrac12\left[\Omega_0(\mu+\Delta)+\Omega_0(\mu-\Delta)\right]
=\Omega_0+\tfrac12\Delta^2\Omega_0''+O(B^4)=\Omega_0-\tfrac12\Delta^2D+O(B^4),
\end{equation}
because $\Omega_0''=-\partial n/\partial\mu=-D$. Differentiating with respect to $B$,
\begin{equation}
\chi_P=\mu_0\left(\frac{g\mu_B}{2}\right)^2D .
\label{chiP}
\end{equation}
When both effects act, the shifts $\pm\Delta$ are inserted into \eqref{OmL}. The orbital term is already of order $B^2$, and the part linear in $\Delta$ cancels between the spins. Cross terms start at $B^4$, so the two susceptibilities add. Their ratio is
\begin{equation}
\frac{\chi_L}{\chi_P}=-\frac13\left(\frac2g\right)^2\left(\frac{m}{m^*}\right)^2
\;\xrightarrow{\;g=2\;}\;-\frac13\left(\frac{m}{m^*}\right)^2 .
\label{ratio}
\end{equation}
The response $D$ has cancelled, and with it the temperature and the filling. The mass remains because the orbital moment is set by $e\hbar/m^*$, whereas the spin moment was specified with the free mass.

The derivation held $\mu$ fixed, while a doped crystal holds $n$ fixed. The appropriate potential is then $\mathcal F=\Omega+\mu n$, for which
\begin{equation}
\frac{d\mathcal F}{dB}\bigg|_n=\frac{\partial\Omega}{\partial B}+\left(\frac{\partial\Omega}{\partial\mu}+n\right)\frac{d\mu}{dB}=\frac{\partial\Omega}{\partial B}.
\end{equation}
The magnetization is the same function, taken at a chemical potential shifted by order $B^2$. This changes $M$ at order $B^3$ and leaves $\chi$ unaltered.

\section*{Solution of (b): the threshold mass}

The sum of \eqref{chiL} and \eqref{chiP} is negative when $(m/m^*)^2/3>(g/2)^2$, that is, when
\begin{equation}
\frac{m^*}{m}<\frac{2}{\sqrt3\,|g|},\qquad\text{for } g=2:\quad \frac{m^*}{m}<\frac1{\sqrt3}\approx0.577 .
\label{thr}
\end{equation}
If $g$ varies with $m^*$ from one band to another, the first form must be used with the actual $g$.

The threshold was tested by evaluating the full Landau sum with spin, differentiating it numerically with respect to $B$, and locating the mass at which $M$ changes sign. The field was $5$ T and the temperature $300$ K. The chosen fillings run from dilute ($\mu$ below the band edge) to degenerate.

\begin{center}
\begin{tabular}{cccc}
\hline
$\mu/k_BT$ & $g$ & $m^*/m$ from \eqref{thr} & $m^*/m$ from the sum\\
\hline
$-4$ & 2 & 0.5774 & 0.5774\\
$8$ & 2 & 0.5774 & 0.5774\\
$2$ & 1 & 1.1547 & 1.1547\\
\hline
\end{tabular}
\end{center}

The first two rows show that the filling drops out. The third shows that halving $g$ doubles the threshold.

\section*{Two limits, and where the result fails}

\subsection*{Dilute carriers in any field}

For $\mu$ far below the band edge, Boltzmann statistics allow the sum to be done in closed form. Put $y=\hbar\omega_c/2k_BT$ and $z=\Delta/k_BT$. The geometric series over $\nu$, multiplied by the degeneracy \eqref{deg}, is
\begin{equation}
\frac{eB}{h}\sum_\nu e^{-2y(\nu+1/2)}=\frac{eB}{h}\,\frac1{2\sinh y}=\frac{m^*k_BT}{2\pi\hbar^2}\,\frac{y}{\sinh y},
\end{equation}
and the spin sum is $2\cosh z$. At fixed density, $M=nk_BT\,\partial_B\ln[(y/\sinh y)\cosh z]$. Both $y$ and $z$ are proportional to $B$, so
\begin{equation}
M=\frac{nk_BT}{B}\left[1-y\coth y+z\tanh z\right].
\label{boltz}
\end{equation}
In weak field $y\coth y\approx1+y^2/3$ and $z\tanh z\approx z^2$. For $g=2$, $y=z\,m/m^*$, and the bracket becomes $z^2[1-\frac13(m/m^*)^2]$, in agreement with \eqref{ratio}.

In strong field, $y,z\gg1$, the bracket tends to $1-y+z=1-z(m/m^*-1)$. It is negative for $m/m^*>1+1/z$, so the threshold moves from $m/\sqrt3$ towards $m$. The carriers then sit in the lowest level with the favourable spin, at energy $\hbar\omega_c/2-\mu_BB$, which rises with field when $m^*<m$. The factor $1/\sqrt3$ thus belongs to weak fields.

\subsection*{Degenerate carriers at low temperature}

For $k_BT\ll E_F$, where $E_F$ is the zero-temperature Fermi energy, $n\propto\mu^{3/2}$ gives $D=3n/2E_F$. At fixed $n$, $E_F\propto1/m^*$, so $\chi_P\propto m^*$ and $\chi_L\propto1/m^*$. A light mass weakens the spin response and strengthens the orbital one.

Equation \eqref{mid} needs $f$ to be smooth on the scale $\hbar\omega_c$. Near the Fermi energy $f$ varies on the scale $k_BT$, so $\hbar\omega_c\ll k_BT$ is sufficient. When $k_BT$ is far below the level spacing, the levels passing through the Fermi energy produce de Haas--van Alphen oscillations.

Their size was computed for a gas without scattering and without spin splitting ($g=0$), with $m^*=0.20\,m$, at $2$ K and $5$ T, where $\hbar\omega_c\approx2.9$ meV and $k_BT\approx0.17$ meV. With $\mu$ sampled at 96 evenly spaced points over six level spacings around $84.6$ meV, the orbital magnetization divided by the prediction of \eqref{chiL} ranged from $-6.1$ to $6.5$. A negative value means that the orbital moment is momentarily paramagnetic. A spin splitting would multiply the $p$-th harmonic of the oscillation by $\cos(\pi p g m^*/2m)$, which is $0.81$ for the fundamental at $g=2$. The average over the sweep, with a smooth weight falling to zero at its ends, was $0.9997$. In this regime \eqref{chiL} describes the averaged response, not the magnetization at a given field.

\section*{Solution of (c): heavily doped GaN}

At $300$ K, $k_BT=25.85$ meV. The chosen density gives $E_F=84.6$ meV and $\mu=77.1$ meV, so the gas is partly degenerate, with
\begin{equation}
D=1.604\times10^{17}\ \mathrm{cm^{-3}\,meV^{-1}} .
\end{equation}
The zero-temperature expression $3n/2E_F$ would be 11\% too large, and the classical $n/k_BT$ too large by a factor $2.4$. The ratio \eqref{ratio} is unaffected by this choice.

The level spacing at $1$ T is $0.5788$ meV, and it would equal $k_BT$ at about $45$ T, so the field is weak. The spin energy is
\begin{equation}
\mu_BB=\frac{m^*}{m}\,\frac{\hbar\omega_c}{2}=0.20\times\frac{0.5788}{2}\ \mathrm{meV}=0.0579\ \mathrm{meV}.
\end{equation}
Then $(\mu_BB)^2D=5.37\times10^{14}\ \mathrm{meV\,cm^{-3}}=0.0861\ \mathrm{J\,m^{-3}}$. Multiplying by $\mu_0/B^2$,
\begin{align}
\chi_P&=1.08\times10^{-7},\\
\chi_L&=-\frac{1}{3\,(0.20)^2}\,\chi_P=-8.33\,\chi_P=-9.02\times10^{-7},\\
\chi_P+\chi_L&=-7.93\times10^{-7}.
\end{align}
The carriers are diamagnetic, as expected for a mass well below $0.577\,m$. Their magnetization at $1$ T is $-7.93\times10^{-7}\times(1\ \mathrm T)/\mu_0=-0.63$ A/m. The direct Landau sum and the count of up and down spins give the same ratio, $-8.33$. At fixed density and $5$ T the full magnetization is $1.00004$ times the linear prediction. These digits concern the model; the rough mass justifies about one figure for the real material.

\subsection*{What real GaN changes}

The mass, $g\approx1.95$, a gap of $3.4$ eV and a mobility of $200\ \mathrm{cm^2/Vs}$ are rough typical values for such heavy doping. The estimates below change one feature at a time.

\emph{Band shape.} In a two-band model, $E(1+E/E_g)=\hbar^2k^2/2m^*$. The cyclotron mass $\frac12\hbar^2\,d(k^2)/dE=m^*(1+2E/E_g)$ is 5\% above $m^*$ at $E_F$. Inserting it in \eqref{ratio} changes $-8.3$ to $-7.6$. This only sizes the effect: \eqref{ratio} was derived for a parabolic band, and an energy-dependent mass brings further corrections of the same order, $E_F/E_g$. Summing the levels $E(1+E/E_g)=\hbar\omega_c(\nu+\frac12)+\hbar^2k_z^2/2m^*$ at the same density, with $g$ kept at 2, gives $-7.8$. If the masses across and along the $c$ axis differ, the cyclotron mass is $m_\perp$ for $\mathbf B\parallel c$ and $\sqrt{m_\perp m_\parallel}$ for $\mathbf B\perp c$. As $\chi_L$ varies as the inverse square of this mass at fixed $D$, an assumed $m_\perp/m_\parallel=1.10$ makes $|\chi_L|$ 10\% larger for $\mathbf B\perp c$. Using $g=1.95$ lowers $\chi_P$ by 5\% and moves the threshold to $0.592\,m$.

\emph{Scattering.} If the scattering time $\tau$ that sets the mobility is also taken as the lifetime of a level, the mobility gives $\omega_c\tau=0.02$ and a level half-width $\hbar/2\tau=14$ meV, far above the level spacing. Separate Landau levels are not resolved. If every level has the same Lorentzian width, the field-dependent part of $\Omega$ is averaged over $\mu$ with that Lorentzian. At order $B^2$ this replaces $D$ by the same average in both susceptibilities. The ratio stays. The averaged $D$ is 2\% larger at the same $\mu$, but the size and sign of this change depend on the line shape. The long Lorentzian tails make the density at given $\mu$ diverge, and a Gaussian of the same half-width lowers $D$ by a little under 1\% at fixed $n$.

\emph{Exchange.} At zero temperature the exchange energy of a carrier at the Fermi surface of spin $\sigma$ is $-(e^2/4\pi\varepsilon_0\varepsilon_r)k_{F\sigma}/\pi$, with $k_{F\sigma}=(6\pi^2n_\sigma)^{1/3}$. Adding $\delta n_\sigma$ carriers lowers it by $K\delta n_\sigma$, where $K=(e^2/4\pi\varepsilon_0\varepsilon_r)\,k_{F\sigma}/3\pi n_\sigma$. Then $\delta n_\sigma=\frac12D(\pm\Delta+K\delta n_\sigma)$, and $\chi_P$ is multiplied by $1/(1-KD/2)$. For $\varepsilon_r=9.5$ this is $1.2$. The estimate combines zero-temperature exchange with $D$ at $300$ K; first-order exchange taken consistently gives $1.24$ at zero temperature and $1.28$ at $300$ K. Correlation is omitted. With $\chi_L$ held fixed, a factor of $8.3$ would be needed to reverse the sign. None of the effects sized here comes near that.

\emph{The host.} The field adds $e^2B^2(x^2+y^2)/8m$ to the energy of a bound electron. With $\langle x^2+y^2\rangle=\frac23\langle r^2\rangle$, a density $N$ of such electrons has $\chi=-\mu_0Ne^2\langle r^2\rangle/6m$. Eight valence electrons per GaN unit and a rough rms radius of $0.1$ nm give about $-2\times10^{-5}$, more than ten times the carrier value. This leaves out the core electrons, of which the Ga core alone adds roughly $-0.9\times10^{-5}$, and the paramagnetism induced by mixing with excited states. One way to isolate the carrier term is to compare doped and undoped crystals, with the host contribution matched to much better than a few per cent. Condition \eqref{thr} accordingly concerns the carriers' contribution, not the whole crystal, and it gives the sign of that contribution for independent carriers in a single parabolic band. Exchange and band shape shift the threshold in a real material, and interband terms have not been estimated here.

The numerical output below lists the inputs and the computed values.

\section*{Values computed for the example and the checks}
\begin{verbatim}
GaN input: density = 1.0e+19 cm^-3
GaN input: T = 300 K, B = 1.0 T
GaN input: m*/m = 0.20, g = 2.0
thermal energy kT = 25.85 meV
Landau spacing at 1 T = 0.5788 meV
field where spacing equals kT = 44.7 T
zero-temperature Fermi energy = 84.63 meV
chemical potential at 300 K = 77.11 meV
dn/dmu = 1.6038e+17 cm^-3 per meV
chi_P (SI, dimensionless) = 1.0819e-07
chi_L (SI, dimensionless) = -9.0156e-07
chi_P + chi_L (SI, dimensionless) = -7.9337e-07
chi_L/chi_P from formula = -8.3333
chi_L/chi_P from Landau sum and spin counts = -8.3333
net magnetization at 1 T, Landau sum = -0.6313 A/m
threshold m*/m for g = 2, formula = 0.5774
threshold m*/m, Landau sum, mu/kT=-4, g=2: 0.5774
threshold m*/m, Landau sum, mu/kT=8, g=2: 0.5774
threshold m*/m, Landau sum, mu/kT=2, g=1: 1.1547
fixed-density M / linear formula at 5 T = 1.00004
clean gas, 2 K, 5 T: orbital M / smooth M
  lowest = -6.14, highest = 6.46
  windowed average = 0.9997
Neglected effects for GaN (rough inputs):
zero-T dn/dmu / actual = 1.105
classical dn/dmu / actual = 2.412
two-band gap = 3.4 eV
mass at Fermi energy / edge mass = 1.0498
chi_L/chi_P with that mass = -7.562
assumed m_perp/m_par = 1.10
chi_L(B perp c)/chi_L(B par c) = 1.10
g = 1.95: chi_P / value at g=2 = 0.9506
g = 1.95: threshold m*/m = 0.5922
mobility = 200 cm^2/Vs
cyclotron frequency times scattering time = 0.020
collision half-width = 14.47 meV
broadened dn/dmu / sharp, same mu = 1.0187
relative permittivity = 9.5
exchange enhancement of chi_P, estimate = 1.208
enhancement needed to reverse the sign = 8.333
host cell a = 0.319 nm, c = 0.519 nm
host valence rms radius = 0.10 nm
host chi (SI, dimensionless), estimate = -2.06e-05
host chi / net carrier chi = 26.0
\end{verbatim}
